**Core strain and gap shift in a misfitting core/shell sphere**

For a core of radius \(a\) in a traction-free shell of outer radius \(b\), with equal isotropic moduli \(K,\mu\) and misfit \(m\), the core elastic strain is \(e=-4\mu m[1-(a/b)^3]/(3K+4\mu)\). The core's local gap shifts by \(3a_ge\), where \(a_g\) is the gap deformation potential. The program asserts agreement of the strain formulas, for equal and unequal moduli, with a radial finite-element energy minimization. It also asserts the shell's uniform dilatation, the zero mean dilatation, the thick-shell limit and the valence splitting from a spin-3/2 Hamiltonian. Envelope energies are compared with analytic results, and the full strain shift is asserted not to exceed its first-order value. For rough CdSe/CdS parameters with \(a=2.5\) nm and \(b=5\) nm, the output gives a core gap shift of 0.080 eV, reduced to 0.057 eV by carrier leakage. With an infinite wall at the outer surface, both for the bare core and for the core/shell dot, the loss of confinement energy is larger, and the net model change on adding the shell is −0.23 eV. That value depends strongly on the wall: with free-electron mass outside, outer barriers of 4 eV and 2 eV give about −0.03 eV and +0.02 eV, so even the sign of the net change is not settled.

## Numerical verification

```python
# Result under test: a misfitting sphere (radius a) in a traction-free
# concentric shell (outer radius b), equal isotropic moduli K and mu, has
#   core elastic strain e = -m * 4 mu/(3K + 4 mu) * (1 - (a/b)^3)
#   core gap shift      = 3 * a_g * e,   a_g = a_c - a_v = dEg/dlnV
# m: (core lattice constant - shell lattice constant)/shell lattice constant.
# Lengths in nm, moduli in GPa, energies in eV; tension is positive.
# Envelope states are solved in atomic units. Material data are rough values.
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import sici

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
GPA_NM3_EV = 1e-18 / const.e


def core_strain(a, b, k_core, k_shell, mu_shell, misfit):
    """Derived formula, general moduli."""
    x = (a / b) ** 3
    top = 4 * mu_shell * (1 - x)
    bottom = 3 * k_core * (1 + 4 * mu_shell * x / (3 * k_shell)) + top
    return -misfit * top / bottom


def matched_strain(a, b, k, mu, misfit):
    """Derived formula, equal moduli, written with Poisson's ratio."""
    nu = (3 * k - 2 * mu) / (2 * (3 * k + mu))
    return -misfit * 2 * (1 - 2 * nu) / (3 * (1 - nu)) * (1 - (a / b) ** 3)


def minimize_elastic_energy(a, b, k_core, k_shell, mu_core, mu_shell,
                            misfit, pressure=0.0, n=600):
    """Radial finite elements; the free surface is the natural condition."""
    nodes = np.concatenate([np.linspace(0, a, n + 1),
                            np.linspace(a, b, n + 1)[1:]])
    left, h = nodes[:-1], np.diff(nodes)
    inside = np.arange(2 * n) < n
    k = np.where(inside, k_core, k_shell)
    mu = np.where(inside, mu_core, mu_shell)
    lam = k - 2 * mu / 3
    eigen = np.where(inside, misfit, 0.0)
    diag, off = np.zeros(2 * n + 1), np.zeros(2 * n)
    load = np.zeros(2 * n + 1)
    for xi, w in zip(*np.polynomial.legendre.leggauss(3)):
        r = left + h * (1 + xi) / 2
        shape1 = (r - left) / h
        weight = w * h / 2 * r ** 2
        rad = (-1 / h, 1 / h)
        tan = ((1 - shape1) / r, shape1 / r)

        def form(r1, t1, r2, t2):
            return weight * ((lam + 2 * mu) * r1 * r2
                             + 2 * lam * (r1 * t2 + t1 * r2)
                             + 4 * (lam + mu) * t1 * t2)
        diag[:-1] += form(rad[0], tan[0], rad[0], tan[0])
        diag[1:] += form(rad[1], tan[1], rad[1], tan[1])
        off += form(rad[0], tan[0], rad[1], tan[1])
        load[:-1] += form(rad[0], tan[0], eigen, eigen)
        load[1:] += form(rad[1], tan[1], eigen, eigen)
    load[-1] -= pressure * b ** 2
    banded = np.zeros((2, 2 * n))
    banded[0, 1:] = off[1:]
    banded[1] = diag[1:]
    u = np.concatenate([[0.0], solveh_banded(banded, load[1:])])
    mid = left + h / 2
    e_rad = np.diff(u) / h - eigen
    e_tan = (u[1:] + u[:-1]) / (2 * mid) - eigen
    return u[n] / a - misfit, mid, e_rad, e_tan


def embedded_strain_cubic(c11, c12, c44, misfit):
    """Sphere in an infinite cubic medium: average over Fourier directions."""
    z, wz = np.polynomial.legendre.leggauss(40)
    phi = np.arange(80) * 2 * np.pi / 80
    total = 0.0
    for zi, wi in zip(z, wz):
        s = np.sqrt(1 - zi ** 2)
        d = np.stack([s * np.cos(phi), s * np.sin(phi),
                      np.full(80, zi)], axis=1)
        gamma = (c12 + c44) * d[:, :, None] * d[:, None, :]
        for i in range(3):
            gamma[:, i, i] = c44 + (c11 - c44) * d[:, i] ** 2
        q = np.einsum("pi,pij,pj->p", d, np.linalg.inv(gamma), d)
        total += wi / 2 * q.mean()
    return (c11 + 2 * c12) * misfit * total / 3 - misfit


def ground_state(a, b, m_in, m_out, v_in, v_out, n=800):
    """Lowest s state, hard wall at b; returns energy, radii, cell weights."""
    face = np.linspace(0, b / BOHR_NM, n + 1)
    h = face[1]
    r = (face[1:] + face[:-1]) / 2
    inside = r < a / BOHR_NM
    mass = np.where(inside, m_in, m_out)
    pot = np.where(inside, v_in, v_out) / HARTREE_EV
    vol = np.diff(face ** 3) / 3
    g = face[1:-1] ** 2 / (h * (mass[1:] + mass[:-1]))
    dia = np.zeros(n)
    dia[:-1] += g
    dia[1:] += g
    dia[-1] += face[-1] ** 2 / (h * mass[-1])
    val, vec = eigh_tridiagonal(dia / vol + pot,
                                -g / np.sqrt(vol[1:] * vol[:-1]),
                                select="i", select_range=(0, 0))
    return val[0] * HARTREE_EV, r, vec[:, 0] ** 2


def attraction(r, p_e, p_h, eps):
    """Direct electron-hole energy of two spherical densities."""
    return -HARTREE_EV / eps * (p_e @ (1 / np.maximum.outer(r, r)) @ p_h)


# ---- rough data: zinc-blende CdSe core, CdS shell ----
a, b, misfit = 2.5, 5.0, 0.04
c11, c12, c44 = 67.0, 46.0, 22.0
K = (c11 + 2 * c12) / 3
MU = (c11 - c12 + 3 * c44) / 5
NU = (3 * K - 2 * MU) / (2 * (3 * K + MU))
k_shell, mu_shell = 62.0, 19.0
a_c, a_v, b_v = -2.0, 0.5, -1.0
a_g = a_c - a_v
me_in, me_out, mh_in, mh_out = 0.13, 0.20, 0.45, 0.70
off_e, off_h, eps = 0.25, 0.50, 8.0

# ---- elasticity tests ----
worst = 0.0
for ratio in (1.1, 1.5, 2.0, 4.0):
    for mu_try in (0.1 * K, MU, 1.2 * K):
        fe = minimize_elastic_energy(1, ratio, K, K, mu_try, mu_try, misfit)[0]
        ref = matched_strain(1, ratio, K, mu_try, misfit)
        worst = max(worst, abs(fe / ref - 1))
assert worst < 5e-4  # second-order mesh error
scaled = []
for ratio in (1.1, 2.0, 4.0):
    fe = minimize_elastic_energy(1, ratio, 2 * K, K, 3 * MU, MU, misfit)[0]
    assert abs(fe / core_strain(1, ratio, 2 * K, K, MU, misfit) - 1) < 5e-4
    scaled.append(fe / (1 - ratio ** -3))
spread = max(scaled) / min(scaled) - 1
assert abs(spread) > 0.05  # unequal bulk moduli break the simple law

e = matched_strain(a, b, K, MU, misfit)
e_thick = matched_strain(a, 1e9, K, MU, misfit)
x = (a / b) ** 3
C = 4 * MU * misfit * x / (3 * K + 4 * MU)
D = 3 * K * misfit * a ** 3 / (3 * K + 4 * MU)
n_fe = 600
fe_e, mid, e_rad, e_tan = minimize_elastic_energy(a, b, K, K, MU, MU, misfit)
fe_fine = minimize_elastic_energy(a, b, K, K, MU, MU, misfit, n=1200)[0]
trace = e_rad + 2 * e_tan
assert np.max(np.abs(trace[n_fe:] - 3 * C)) < 1e-3 * misfit
assert np.max(np.abs((e_rad - e_tan)[:n_fe])) < 1e-6
mean_trace = np.sum(trace * mid ** 2 * np.diff(
    np.concatenate([np.linspace(0, a, n_fe + 1),
                    np.linspace(a, b, n_fe + 1)[1:]]))) * 3 / b ** 3
assert abs(mean_trace) < 1e-3 * abs(3 * e)
half = 2 ** (1 / 3)
fe_half = minimize_elastic_energy(1, half, K, K, MU, MU, misfit)[0]
assert abs(fe_half / e_thick - 0.5) < 5e-4

iso = embedded_strain_cubic(K + 4 * MU / 3, K - 2 * MU / 3, MU, misfit)
assert abs(iso / e_thick - 1) < 1e-8
cubic = embedded_strain_cubic(c11, c12, c44, misfit)

surface_stress = 0.5  # N/m, numerically GPa nm
p_surf = 2 * surface_stress / b
loaded = minimize_elastic_energy(a, b, K, K, MU, MU, misfit, p_surf)[0]
assert abs((loaded - fe_e) / (-p_surf / (3 * K)) - 1) < 1e-3

# ---- valence splitting from the spin-3/2 strain Hamiltonian ----
jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
jp = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1).astype(complex)
J = [(jp + jp.T) / 2, (jp - jp.T) / 2j, jz]


def splitting(er, et, direction):
    d = np.array(direction) / np.linalg.norm(direction)
    s = et * np.eye(3) + (er - et) * np.outer(d, d)
    ham = -b_v * np.trace(s) * 1.25 * np.eye(4, dtype=complex)
    for i in range(3):
        for j in range(3):
            ham += b_v * s[i, j] * (J[i] @ J[j] + J[j] @ J[i]) / 2
    level = np.linalg.eigvalsh(ham)
    return level[-1] - level[0]


split_formula = 6 * abs(b_v) * D / mid[n_fe] ** 3
for direction in ([0, 0, 1], [1, 2, 2]):
    s = splitting(e_rad[n_fe], e_tan[n_fe], direction)
    assert abs(s / split_formula - 1) < 2e-3
assert splitting(e_rad[n_fe // 2], e_tan[n_fe // 2], [1, 2, 2]) < 1e-5

# ---- envelope states ----
shift = 3 * a_g * e


def pair(strained, n=800, barrier_e=off_e, barrier_h=off_h):
    t_in, t_out = (3 * e, 3 * C) if strained else (0.0, 0.0)
    el = ground_state(a, b, me_in, me_out, a_c * t_in,
                      barrier_e + a_c * t_out, n)
    ho = ground_state(a, b, mh_in, mh_out, -a_v * t_in,
                      barrier_h - a_v * t_out, n)
    return el, ho


el0, ho0 = pair(False)
el1, ho1 = pair(True)
bare_e = ground_state(a, a, me_in, me_in, 0, 0)
bare_h = ground_state(a, a, mh_in, mh_in, 0, 0)
a_au, b_au = a / BOHR_NM, b / BOHR_NM
well = np.pi ** 2 / (2 * me_in * a_au ** 2) * HARTREE_EV
assert abs(bare_e[0] / well - 1) < 1e-4


def mismatch(energy):
    en = energy / HARTREE_EV
    k_in = np.sqrt(2 * me_in * en)
    q = np.sqrt(2 * me_out * (off_e / HARTREE_EV - en) + 0j)
    outer = (q / np.tanh(q * (b_au - a_au))).real
    return ((k_in / np.tan(k_in * a_au) - 1 / a_au) / me_in
            + (outer + 1 / a_au) / me_out)


root = brentq(mismatch, 0.98 * el0[0], 1.02 * el0[0])
assert abs(el0[0] / root - 1) < 1e-3

core_cells = el0[1] < a_au
pc_e, pc_h = el0[2][core_cells].sum(), ho0[2][core_cells].sum()
first_e = a_c * (3 * e * pc_e + 3 * C * (1 - pc_e))
first_h = -a_v * (3 * e * pc_h + 3 * C * (1 - pc_h))
full_e, full_h = el1[0] - el0[0], ho1[0] - ho0[0]
assert full_e <= first_e + 1e-9 and full_h <= first_h + 1e-9
deep0, deep1 = pair(False, 800, 100, 100), pair(True, 800, 100, 100)
deep_shift = sum(s[0] for s in deep1) - sum(s[0] for s in deep0)
assert abs(deep_shift / shift - 1) < 5e-3  # small residual leakage

coul_bare = attraction(bare_e[1], bare_e[2], bare_h[2], eps)
coefficient = (2 - sici(2 * np.pi)[0] / np.pi
               + sici(4 * np.pi)[0] / (2 * np.pi))
assert abs(coul_bare / (-coefficient * HARTREE_EV / (eps * a_au)) - 1) < 1e-3
coul_shell = attraction(el1[1], el1[2], ho1[2], eps)
confinement = el0[0] + ho0[0] - bare_e[0] - bare_h[0]
net = confinement + full_e + full_h + coul_shell - coul_bare
fine = pair(False, 1600)
mesh_env = fine[0][0] + fine[1][0] - el0[0] - ho0[0]

# ---- sizes of other neglected effects, as changes of the gap shift ----
unequal = 3 * a_g * core_strain(a, b, K, k_shell, mu_shell, misfit) - shift
k_prime = 5.0
k_secant = K * (1 + (k_prime + 1) / 2 * abs(3 * e))
stiff = 3 * a_g * core_strain(a, b, k_secant, K, MU, misfit) - shift
reference = shift * (1 / (1 + misfit) - 1)
aniso = shift * (cubic / iso - 1)
surface = -a_g * p_surf / K
d_alpha, d_temp = 2e-6, 250.0
thermal = shift * d_alpha * d_temp / misfit
size_change = -2 * e * (bare_e[0] + bare_h[0])
pressure = -3 * K * e
burgers = 0.43
loop_energy = (MU * burgers ** 2 * a / (2 * (1 - NU))
               * (np.log(8 * a / burgers) - 1) * GPA_NM3_EV)
loop_work = pressure * burgers * np.pi * a ** 2 * GPA_NM3_EV

print(f"core radius a, outer radius b: {a}, {b} nm")
print(f"misfit m: {misfit}")
print(f"cubic constants C11, C12, C44: {c11}, {c12}, {c44} GPa")
print(f"K, mu (direction average): {K:.1f}, {MU:.1f} GPa; nu {NU:.3f}")
print(f"a_c, a_v, a_g: {a_c}, {a_v}, {a_g} eV; b_v {b_v} eV")
print(f"factor 4mu/(3K+4mu): {4 * MU / (3 * K + 4 * MU):.4f}")
print(f"factor 1-(a/b)^3: {1 - x:.4f}")
print(f"core elastic strain e: {e:.5f}; thick shell {e_thick:.5f}")
print(f"core volume strain 3e: {3 * e:.5f}")
print(f"core pressure: {pressure:.2f} GPa")
print(f"shell volume strain 3C: {3 * C:.5f}")
print(f"shell strain at r=a, radial: {C - 2 * D / a**3:.5f}")
print(f"shell strain at r=a, tangential: {C + D / a**3:.5f}")
print(f"GAP SHIFT: {shift:.4f} eV = {shift / HARTREE_EV:.6f} hartree")
for outer in (3.0, 3.5, 5.0, 10.0):
    value = 3 * a_g * matched_strain(a, outer, K, MU, misfit)
    print(f"  gap shift at b = {outer:4.1f} nm: {value:.4f} eV")
print(f"  thick-shell gap shift: {3 * a_g * e_thick:.4f} eV")
print(f"b/a for half the limit: {half:.4f}; b = {half * a:.3f} nm")
print(f"valence splitting in shell at r=a, no split-off band: {6*abs(b_v)*D/a**3:.3f} eV")
print(f"finite elements, worst relative error: {worst:.1e}")
print(f"finite elements, strain change on halving mesh: {fe_fine-fe_e:.1e}")
print(f"spread of e/(1-(a/b)^3), core K doubled: {abs(spread):.3f}")
print(f"electron masses core, shell: {me_in}, {me_out} m_e")
print(f"hole masses core, shell: {mh_in}, {mh_out} m_e")
print(f"barriers electron, hole: {off_e}, {off_h} eV; permittivity {eps}")
print(f"bare-core energies electron, hole: {bare_e[0]:.3f}, {bare_h[0]:.3f} eV")
print(f"core/shell, unstrained: {el0[0]:.3f}, {ho0[0]:.3f} eV")
print(f"core probability electron, hole: {pc_e:.3f}, {pc_h:.3f}")
print(f"strain shift with leakage, first order: {first_e + first_h:.4f} eV")
print(f"strain shift with leakage, full: {full_e + full_h:.4f} eV")
print(f"strain shift, 100 eV barriers: {deep_shift:.4f} eV")
print(f"confinement change on adding shell, infinite walls: {confinement:.3f} eV")
print(f"attraction bare, core/shell: {coul_bare:.3f}, {coul_shell:.3f} eV")
print(f"net model change on adding shell, infinite walls: {net:.3f} eV")
print(f"envelope energy change on halving mesh: {mesh_env:.1e} eV")
print(f"shell moduli K, mu for mismatch: {k_shell}, {mu_shell} GPa")
print(f"change from unequal moduli: {unequal:.4f} eV")
print(f"change from cubic anisotropy (thick-shell ratio): {aniso:.4f} eV")
print(f"change from core stiffening, K'={k_prime}: {stiff:.4f} eV")
print(f"change from misfit reference: {reference:.4f} eV")
print(f"surface stress {surface_stress} N/m adds: {surface:.4f} eV")
print(f"thermal mismatch {d_alpha:.0e}/K over {d_temp:.0f} K: {thermal:.4f} eV")
print(f"bare-core confinement change from core compression: {size_change:.4f} eV")
print(f"loop: Burgers {burgers} nm, energy {loop_energy:.0f} eV")
print(f"loop: work gained from core pressure {loop_work:.0f} eV")
print("checks complete")
```

Printed output:

```
core radius a, outer radius b: 2.5, 5.0 nm
misfit m: 0.04
cubic constants C11, C12, C44: 67.0, 46.0, 22.0 GPa
K, mu (direction average): 53.0, 17.4 GPa; nu 0.352
a_c, a_v, a_g: -2.0, 0.5, -2.5 eV; b_v -1.0 eV
factor 4mu/(3K+4mu): 0.3045
factor 1-(a/b)^3: 0.8750
core elastic strain e: -0.01066; thick shell -0.01218
core volume strain 3e: -0.03197
core pressure: 1.69 GPa
shell volume strain 3C: 0.00457
shell strain at r=a, radial: -0.05412
shell strain at r=a, tangential: 0.02934
GAP SHIFT: 0.0799 eV = 0.002937 hartree
  gap shift at b =  3.0 nm: 0.0385 eV
  gap shift at b =  3.5 nm: 0.0581 eV
  gap shift at b =  5.0 nm: 0.0799 eV
  gap shift at b = 10.0 nm: 0.0899 eV
  thick-shell gap shift: 0.0913 eV
b/a for half the limit: 1.2599; b = 3.150 nm
valence splitting in shell at r=a, no split-off band: 0.167 eV
finite elements, worst relative error: 3.8e-05
finite elements, strain change on halving mesh: 1.1e-08
spread of e/(1-(a/b)^3), core K doubled: 0.116
electron masses core, shell: 0.13, 0.2 m_e
hole masses core, shell: 0.45, 0.7 m_e
barriers electron, hole: 0.25, 0.5 eV; permittivity 8.0
bare-core energies electron, hole: 0.463, 0.134 eV
core/shell, unstrained: 0.177, 0.090 eV
core probability electron, hole: 0.727, 0.966
strain shift with leakage, first order: 0.0593 eV
strain shift with leakage, full: 0.0571 eV
strain shift, 100 eV barriers: 0.0799 eV
confinement change on adding shell, infinite walls: -0.330 eV
attraction bare, core/shell: -0.129, -0.085 eV
net model change on adding shell, infinite walls: -0.230 eV
envelope energy change on halving mesh: 1.7e-06 eV
shell moduli K, mu for mismatch: 62.0, 19.0 GPa
change from unequal moduli: 0.0055 eV
change from cubic anisotropy (thick-shell ratio): -0.0038 eV
change from core stiffening, K'=5.0: -0.0053 eV
change from misfit reference: -0.0031 eV
surface stress 0.5 N/m adds: 0.0094 eV
thermal mismatch 2e-06/K over 250 K: 0.0010 eV
bare-core confinement change from core compression: 0.0127 eV
loop: Burgers 0.43 nm, energy 110 eV
loop: work gained from core pressure 89 eV
checks complete
```
